# Logarithmic perturbation theory for hydrogen 1s in static fields: test program

```python
# Logarithmic perturbation theory for hydrogen 1s, psi = exp(-G).
# Result under test: with G = r + sum lam^n G_n, every G_n is a polynomial
# in r and z for V = z (electric) and V = x^2 + y^2 (magnetic).
# Lengths are in a0, energies in E_h unless a label says otherwise.
# lam = F/F0 (electric) or (B/B0)^2/8 (magnetic); c = cos(theta) = z/r.
# A dictionary {(k, b): g} stands for the sum of g * r^k * c^b.
from fractions import Fraction
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import (eval_genlaguerre, eval_legendre, gammaln,
                           roots_laguerre)


def add(poly, key, value):
    if value != 0:
        poly[key] = poly.get(key, Fraction(0)) + value


def clean(poly):
    return {key: g for key, g in poly.items() if g != 0}


def gradient_product(f, g):
    out = {}
    for (k, b), u in f.items():
        for (m, d), v in g.items():
            add(out, (k + m - 2, b + d), u * v * (k * m - b * d))
            add(out, (k + m - 2, b + d - 2), u * v * b * d)
    return clean(out)


def solve_order(source):
    """Solve (laplacian/2 - d/dr) G = E - source from the top power down."""
    pending, solution, energy = dict(source), {}, Fraction(0)
    for j in range(max(key[0] for key in source), -1, -1):
        level = [(key[1], w) for key, w in pending.items() if key[0] == j]
        for b, w in level:
            if w == 0:
                continue
            if j == 0 and b == 0:
                energy = w
                continue
            k = j + 1
            g = w / k
            solution[k, b] = g
            add(pending, (k - 2, b),
                g * Fraction(k * (k + 1) - b * (b + 1), 2))
            add(pending, (k - 2, b - 2), g * Fraction(b * (b - 1), 2))
    leftover = {key: w for key, w in pending.items()
                if key[0] < 0 and w != 0}
    return solution, energy, leftover


def logarithmic_series(potential, max_order):
    G, E = {}, {0: Fraction(-1, 2)}
    for n in range(1, max_order + 1):
        source = dict(potential) if n == 1 else {}
        for k in range(1, n):
            for key, v in gradient_product(G[k], G[n - k]).items():
                add(source, key, -v / 2)
        source = clean(source)
        assert all(j >= 0 and b <= j + 1 for j, b in source)
        G[n], E[n], leftover = solve_order(source)
        assert not leftover
        assert all(0 <= b <= k for k, b in G[n]) and (1, 0) not in G[n]
    return G, E


def wave_polynomials(G, max_order):
    """Polynomials psi_n/psi_0 from the expansion of exp(-G)."""
    p = {0: {(0, 0): Fraction(1)}}
    for n in range(1, max_order + 1):
        total = {}
        for k in range(1, n + 1):
            for (a, b), u in G[k].items():
                for (m, d), v in p[n - k].items():
                    add(total, (a + m, b + d), -u * v * k / n)
        p[n] = clean(total)
    return p


def degree(poly):
    return max(key[0] for key in poly)


def value(poly, rho, height):
    r = np.hypot(rho, height)
    return sum(float(g) * r**(k - b) * height**b
               for (k, b), g in poly.items())


def text(poly):
    parts = []
    for (k, b), g in sorted(poly.items()):
        factor = [f"({g})"]
        if k > b:
            factor.append("r" if k - b == 1 else f"r^{k - b}")
        if b:
            factor.append("z" if b == 1 else f"z^{b}")
        parts.append(" ".join(factor))
    return " + ".join(parts)


one = Fraction(1)
potentials = {"electric": {(1, 1): one},
              "magnetic": {(2, 0): one, (2, 2): -one}}
power = {"electric": 1, "magnetic": 2}
orders = {"electric": 10, "magnetic": 6}
G, E, P = {}, {}, {}
for name in potentials:
    G[name], E[name] = logarithmic_series(potentials[name], orders[name])
    P[name] = wave_polynomials(G[name], 4)
    for n in G[name]:
        assert degree(G[name][n]) == n * power[name] + 1
    for n in range(1, 5):
        assert degree(P[name][n]) == n * (power[name] + 1)
assert all(E["electric"][n] == 0 for n in range(1, 11, 2))

# Control: cos^2(theta) is outside the allowed class of sources.
control_leftover = solve_order({(0, 2): one})[2]
assert control_leftover

# Cartesian checks by symbolic differentiation.
x, y, z = sp.symbols("x y z", real=True)
axes = (x, y, z)
radius = sp.sqrt(x**2 + y**2 + z**2)


def laplacian(f):
    return sum(sp.diff(f, q, 2) for q in axes)


def cartesian(poly, length=1):
    return sum(sp.Rational(g.numerator, g.denominator)
               * (radius / length)**(k - b) * (z / length)**b
               for (k, b), g in poly.items())


generic = sp.Function("G")(x, y, z)
slope_squared = sum(sp.diff(generic, q)**2 for q in axes)
identity = laplacian(sp.exp(-generic)) - sp.exp(-generic) * (
    slope_squared - laplacian(generic))
assert sp.simplify(identity) == 0

# Minimal coupling acting on an axially symmetric function.
gam = sp.Symbol("gam", positive=True)
vector_potential = (-gam * y / 2, gam * x / 2, sp.Integer(0))
trial = sp.exp(-radius) * (1 + z + x**2 + y**2)
coupled = sum(-sp.diff(trial, q, 2) - sp.I * sp.diff(a * trial, q)
              - sp.I * a * sp.diff(trial, q) + a**2 * trial
              for q, a in zip(axes, vector_potential)) / 2
reduced = -laplacian(trial) / 2 + gam**2 * (x**2 + y**2) * trial / 8
point = {x: 1, y: 2, z: 2}
assert sp.expand((coupled - reduced).subs(point)) == 0

# The perturbed functions must satisfy the Schroedinger equation per order.
cartesian_potential = {"electric": z, "magnetic": x**2 + y**2}
for name in potentials:
    psi = [cartesian(P[name][n]) * sp.exp(-radius) for n in range(4)]
    for n in range(1, 4):
        residual = (-laplacian(psi[n]) / 2 - psi[n] / radius
                    + cartesian_potential[name] * psi[n - 1])
        for k in range(n + 1):
            e = E[name][k]
            residual -= sp.Rational(e.numerator, e.denominator) * psi[n - k]
        for place in ((1, 2, 2), (2, 3, -6)):
            assert sp.expand(residual.subs(dict(zip(axes, place)))) == 0

# Energies as averages of the source over the 1s density.
nodes, weights = roots_laguerre(30)
cosines, cos_weights = np.polynomial.legendre.leggauss(16)
rr, cc = np.meshgrid(nodes / 2, cosines, indexing="ij")
density = np.outer(weights * nodes**2 / 4, cos_weights)
rho_grid, z_grid = rr * np.sqrt(1 - cc**2), rr * cc
step = 1e-4


def numerical_gradient(poly):
    d_rho = (value(poly, rho_grid + step, z_grid)
             - value(poly, rho_grid - step, z_grid)) / (2 * step)
    d_z = (value(poly, rho_grid, z_grid + step)
           - value(poly, rho_grid, z_grid - step)) / (2 * step)
    return d_rho, d_z


average_energy = {}
for name, n in (("electric", 2), ("electric", 4),
                ("magnetic", 2), ("magnetic", 3)):
    slopes = {k: numerical_gradient(G[name][k]) for k in range(1, n)}
    source = -0.5 * sum(slopes[k][0] * slopes[n - k][0]
                        + slopes[k][1] * slopes[n - k][1]
                        for k in range(1, n))
    average_energy[name, n] = np.sum(density * source)
    # finite-difference gradients limit the accuracy
    assert abs(average_energy[name, n] / float(E[name][n]) - 1) < 1e-5


# Independent matrices in an orthonormal Laguerre basis.
def laguerre_matrices(l_values, n_radial, r_power, angular):
    t, w = roots_laguerre(50)
    r, w = t / 2, w / 2
    k = np.arange(n_radial)[:, None]
    functions, blocks = [], []
    for l in l_values:
        norm = np.exp(0.5 * ((2 * l + 3) * np.log(2) + gammaln(k + 1)
                             - gammaln(k + 2 * l + 3)))
        lag = eval_genlaguerre(k, 2 * l + 2, t)
        lag_slope = np.where(
            k > 0, -2 * eval_genlaguerre(np.maximum(k - 1, 0),
                                         2 * l + 3, t), 0.0)
        f = norm * r**l * lag
        df = norm * r**l * (lag_slope - lag + l * lag / r)
        assert np.allclose((f * w * r**2) @ f.T, np.eye(n_radial),
                           atol=1e-9)
        blocks.append(0.5 * (df * w * r**2) @ df.T
                      + (f * w * (l * (l + 1) / 2 - r)) @ f.T)
        functions.append(f)
    u, wu = np.polynomial.legendre.leggauss(30)
    legendre = [np.sqrt(l + 0.5) * eval_legendre(l, u) for l in l_values]
    size = len(l_values) * n_radial
    H0, V = np.zeros((size, size)), np.zeros((size, size))
    for i in range(len(l_values)):
        si = slice(i * n_radial, (i + 1) * n_radial)
        H0[si, si] = blocks[i]
        for j in range(len(l_values)):
            sj = slice(j * n_radial, (j + 1) * n_radial)
            angle = np.sum(wu * legendre[i] * legendre[j] * angular(u))
            V[si, sj] = angle * ((functions[i] * w * r**(r_power + 2))
                                 @ functions[j].T)
    return H0, V


def rayleigh_schroedinger(H0, V, max_order):
    start = np.zeros(len(H0))
    start[0] = 1.0
    shifted = H0 + 0.5 * np.eye(len(H0)) + np.outer(start, start)
    vectors, energies = [start], [-0.5]
    for n in range(1, max_order + 1):
        energies.append(start @ V @ vectors[n - 1])
        right = -V @ vectors[n - 1]
        for k in range(1, n + 1):
            right = right + energies[k] * vectors[n - k]
        right[0] = 0.0
        new = np.linalg.solve(shifted, right)
        new[0] = 0.0
        vectors.append(new)
    return energies


matrices = {
    "electric": laguerre_matrices(range(10), 19, 1, lambda u: u),
    "magnetic": laguerre_matrices(range(0, 11, 2), 16, 2,
                                  lambda u: 1 - u**2)}
worst = {}
for name in potentials:
    rs = rayleigh_schroedinger(*matrices[name], orders[name])
    exact = [float(E[name][n]) for n in range(orders[name] + 1)]
    worst[name] = max(abs(a / b - 1) for a, b in zip(rs, exact) if b != 0)
    assert worst[name] < 1e-7

# Worked example in SI units.
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
charge, hbar, mass = const.e, const.hbar, const.m_e
F0, B0 = hartree / (charge * a0), hbar / (charge * a0**2)
F, B = 5.0e9, 1.0e4
lam = {"electric": F / F0, "magnetic": (B / B0)**2 / 8}
si_potential = {"electric": charge * F * z,
                "magnetic": charge**2 * B**2 * (x**2 + y**2) / (8 * mass)}
si_point = {x: 0.7 * a0, y: -0.4 * a0, z: 1.1 * a0}
for name in potentials:
    first = cartesian(G[name][1], a0)
    cross = sum(sp.diff(radius / a0, q) * sp.diff(first, q) for q in axes)
    kinetic = float((laplacian(first) - 2 * cross).subs(si_point))
    balance = (hbar**2 / (2 * mass) * kinetic * lam[name]
               + float(si_potential[name].subs(si_point))
               - float(E[name][1]) * lam[name] * hartree)
    assert abs(balance) < 1e-7 * lam[name] * hartree

micro_ev = hartree / charge * 1e6
series, direct = {}, {}
for name in potentials:
    series[name] = sum(float(E[name][n]) * lam[name]**n
                       for n in range(1, orders[name] + 1))
    H0, V = matrices[name]
    levels, states = eigh(H0 + lam[name] * V)
    direct[name] = levels[np.argmax(np.abs(states[0]))] + 0.5
    assert abs(series[name] - direct[name]) < 1e-11

# Truncated exponents can become negative far from the nucleus.
sign_change = brentq(lambda r: r + lam["electric"]
                     * value(G["electric"][1], 0.0, -r), 10.0, 1e4)
assert abs(sign_change * lam["electric"]
           / (2 * (1 - lam["electric"])) - 1) < 1e-9
far_exponent = 1000.0 + sum(
    lam["magnetic"]**n * value(G["magnetic"][n], 1000.0, 0.0)
    for n in (1, 2))
assert far_exponent < 0
ratios = [float(E["electric"][n + 2] / E["electric"][n])
          for n in (2, 4, 6, 8)]
assert all(b > a for a, b in zip(ratios, ratios[1:]))

print(f"a0 = {a0:.6e} m")
print(f"E_h = {hartree:.6e} J")
print(f"F0 = {F0:.6e} V/m")
print(f"B0 = {B0:.6e} T")
print("Polynomials: r and z in a0")
print("electric G1 =", text(G["electric"][1]))
print("electric G2 =", text(G["electric"][2]))
print("magnetic G1 =", text(G["magnetic"][1]))
for name in potentials:
    for n in range(1, 5):
        print(f"{name} n={n}: degree, terms of G_n:",
              f"{degree(G[name][n])}, {len(G[name][n])};",
              f"of psi_n/psi_0: {degree(P[name][n])}, {len(P[name][n])}")
for n in (2, 4, 6, 8):
    print(f"electric E_{n} = {E['electric'][n]} E_h")
for n in (1, 2, 3, 4):
    print(f"magnetic E_{n} = {E['magnetic'][n]} E_h",
          f"(coefficient of (B/B0)^{2 * n}: {E['magnetic'][n] / 8**n})")
print("electric ratios E_(n+2)/E_n, n=2,4,6,8:",
      ", ".join(f"{q:.1f}" for q in ratios))
for (name, n), e in average_energy.items():
    print(f"{name} E_{n} by quadrature = {e:.5f} E_h")
for name in potentials:
    print(f"{name}: largest relative deviation from matrix theory,",
          f"orders to {orders[name]}: {worst[name]:.0e}")
alpha = -2 * float(E["electric"][2]) * (charge * a0)**2 / hartree
print(f"polarizability = {alpha:.5e} C m^2/V")
print(f"F = {F:.1e} V/m, lam = F/F0 = {lam['electric']:.6e}")
for n in (2, 4, 6):
    term = float(E["electric"][n]) * lam["electric"]**n * micro_ev
    print(f"electric shift, order {n} = {term:.4f} micro-eV")
print(f"B = {B:.1e} T, B/B0 = {B / B0:.6e},",
      f"lam = {lam['magnetic']:.6e}")
for n in (1, 2, 3):
    term = float(E["magnetic"][n]) * lam["magnetic"]**n * micro_ev
    print(f"magnetic shift, order {n} = {term:.4f} micro-eV")
for name in potentials:
    print(f"{name} shift, series to order {orders[name]} =",
          f"{series[name] * micro_ev:.4f} micro-eV",
          f"= {series[name] * hartree:.6e} J")
    print(f"{name} shift, diagonalization =",
          f"{direct[name] * micro_ev:.4f} micro-eV")
print(f"r + lam G1 (electric, z=-r) changes sign at r = {sign_change:.2f} a0")
print("r + lam G1 + lam^2 G2 (magnetic, z=0, r=1000 a0) =",
      f"{far_exponent:.3e}")
print("control source cos^2: terms left at 1/r =",
      ", ".join(f"({w}) c^{key[1]}" for key, w
                in sorted(control_leftover.items())))
print("tests ok")
```

Output:

```
a0 = 5.291772e-11 m
E_h = 4.359745e-18 J
F0 = 5.142207e+11 V/m
B0 = 2.350518e+05 T
Polynomials: r and z in a0
electric G1 = (1) z + (1/2) r z
electric G2 = (-7/16) r^2 + (-7/16) z^2 + (-1/24) r^3 + (-1/8) r z^2
magnetic G1 = (5/6) r^2 + (-1/2) z^2 + (1/3) r^3 + (-1/3) r z^2
electric n=1: degree, terms of G_n: 2, 2; of psi_n/psi_0: 2, 2
electric n=2: degree, terms of G_n: 3, 4; of psi_n/psi_0: 4, 5
electric n=3: degree, terms of G_n: 4, 6; of psi_n/psi_0: 6, 9
electric n=4: degree, terms of G_n: 5, 10; of psi_n/psi_0: 8, 16
magnetic n=1: degree, terms of G_n: 3, 4; of psi_n/psi_0: 3, 4
magnetic n=2: degree, terms of G_n: 5, 10; of psi_n/psi_0: 6, 13
magnetic n=3: degree, terms of G_n: 7, 18; of psi_n/psi_0: 9, 26
magnetic n=4: degree, terms of G_n: 9, 28; of psi_n/psi_0: 12, 43
electric E_2 = -9/4 E_h
electric E_4 = -3555/64 E_h
electric E_6 = -2512779/512 E_h
electric E_8 = -13012777803/16384 E_h
magnetic E_1 = 2 E_h (coefficient of (B/B0)^2: 1/4)
magnetic E_2 = -53/3 E_h (coefficient of (B/B0)^4: -53/192)
magnetic E_3 = 5581/9 E_h (coefficient of (B/B0)^6: 5581/4608)
magnetic E_4 = -21577397/540 E_h (coefficient of (B/B0)^8: -21577397/2211840)
electric ratios E_(n+2)/E_n, n=2,4,6,8: 24.7, 88.4, 161.8, 244.9
electric E_2 by quadrature = -2.25000 E_h
electric E_4 by quadrature = -55.54688 E_h
magnetic E_2 by quadrature = -17.66667 E_h
magnetic E_3 by quadrature = 620.11111 E_h
electric: largest relative deviation from matrix theory, orders to 10: 1e-13
magnetic: largest relative deviation from matrix theory, orders to 6: 6e-14
polarizability = 7.41950e-41 C m^2/V
F = 5.0e+09 V/m, lam = F/F0 = 9.723452e-03
electric shift, order 2 = -5788.6078 micro-eV
electric shift, order 4 = -13.5111 micro-eV
electric shift, order 6 = -0.1129 micro-eV
B = 1.0e+04 T, B/B0 = 4.254382e-02, lam = 2.262471e-04
magnetic shift, order 1 = 12312.9941 micro-eV
magnetic shift, order 2 = -24.6077 micro-eV
magnetic shift, order 3 = 0.1954 micro-eV
electric shift, series to order 10 = -5802.2336 micro-eV = -9.296203e-22 J
electric shift, diagonalization = -5802.2336 micro-eV
magnetic shift, series to order 6 = 12288.5790 micro-eV = 1.968847e-21 J
magnetic shift, diagonalization = 12288.5790 micro-eV
r + lam G1 (electric, z=-r) changes sign at r = 203.69 a0
r + lam G1 + lam^2 G2 (magnetic, z=0, r=1000 a0) = -5.081e+06
control source cos^2: terms left at 1/r = (1) c^0, (-2) c^2
tests ok
```
